**Local basis-set exponents for helium and neon correlation energies**

The program examines the double-triple exponent $b=\ln(\Delta_2/\Delta_3)/\ln(3/2)$, where $\Delta_X$ is the cc-pVXZ correlation-energy error relative to the basis limit. Helium limits come from radial partial waves for MP2 and a variational expansion with explicit interelectronic distance for CCSD; neon limits are quadruple-quintuple estimates. The program asserts that the helium wave at $l=8$ agrees with the cusp coefficient within 4%, that the radial Hartree-Fock energy and the summed $s$ and $p$ waves match a large $s,p$ Gaussian set, and that helium CCSD matches full CI in the triple-zeta basis. It also asserts that the double-triple exponents are below three and that the MP2 value is below the CCSD value in each atom, with both neon references formed with exponent three. The output gives 2.47 and 2.90 for helium MP2 and CCSD, and 2.19 and 2.29 for neon. For neon, the program asserts that exponents 2.2 and 2.4 give smaller errors than three when the reference is formed with exponent 2.5 or 4. For helium CCSD, the output shows that three works better than 2.4, so the latter is not a universal constant.

## Verification by program

```python
"""
Result under test: the double-triple (DT) basis-set exponent of correlation
energies lies below the asymptotic value 3 for the He and Ne atoms.
For errors err_X = E_X - E_limit, the local exponent is
    b(X,X+1) = log(err_X/err_(X+1)) / log((X+1)/X).
X is the cc-pVXZ cardinal number; l is orbital angular momentum.
MP2 = second-order perturbation theory; CC = CCSD (exact in the basis for He).
He limits come from radial partial waves and a Hylleraas expansion.
Ne limits are estimates from X=4,5, with their sensitivity tested.
Atomic units are used internally; printed energies carry their units.
"""
from math import factorial, log
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln, zeta
from pyscf import gto, scf, cc, fci, mp, lib

lib.num_threads(1)
CARDINALS = (2, 3, 4, 5)

# Composite radial grid with a spectral cumulative-integration matrix.
nodes, node_weights = leggauss(16)
edges = np.r_[0.0, np.geomspace(0.02, 50.0, 32)]
half_widths = np.diff(edges) / 2
r = np.concatenate([a + h * (nodes + 1)
                    for a, h in zip(edges[:-1], half_widths)])
w = np.concatenate([h * node_weights for h in half_widths])
legendre = legvander(nodes, 16)
previous = np.column_stack([-np.ones(16), legendre[:, :15]])
local_integral = 0.5 * (legendre[:, 1:17] - previous) @ (
    legendre[:, :16].T * node_weights)
element = np.repeat(np.arange(len(half_widths)), 16)
cumulative = np.where(element[None, :] < element[:, None], w[None, :], 0.0)
for index, half in enumerate(half_widths):
    block = slice(16 * index, 16 * (index + 1))
    cumulative[block, block] = half * local_integral


def radial_basis(l, size=30):
    """Orthonormal Laguerre functions and the He one-electron matrix."""
    decay = 3.0 + l
    alpha = 2 * l + 2
    envelope = r ** (l + 1) * np.exp(-decay * r)
    functions, derivatives = [], []
    for n in range(size):
        norm = np.exp(0.5 * ((2*l + 3) * log(2*decay)
                      + gammaln(n + 1) - gammaln(n + alpha + 1)))
        f = norm * envelope * eval_genlaguerre(n, alpha, 2*decay*r)
        df = ((l + 1) / r - decay) * f
        if n > 0:
            df -= 2*decay*norm*envelope*eval_genlaguerre(
                n - 1, alpha + 1, 2*decay*r)
        functions.append(f)
        derivatives.append(df)
    p, dp = np.array(functions), np.array(derivatives)
    potential = l*(l + 1)/(2*r*r) - 2/r
    one_electron = 0.5*(dp*w) @ dp.T + (p*w*potential) @ p.T
    return p, (p*w) @ p.T, one_electron


def slater_matrix(l, occupied, functions):
    """R^l(occupied a, occupied b) for every pair of radial functions."""
    density = occupied * functions
    inner = (density * r**l) @ cumulative.T
    half = (density * w * r**(-l - 1.0)) @ inner.T
    return half + half.T


def coulomb_potential(occupied):
    density = occupied**2
    outer = np.sum(w*density/r) - cumulative @ (density/r)
    return cumulative @ density / r + outer


p0, overlap0, h0 = radial_basis(0)
orbital_coeff = eigh(h0, overlap0)[1][:, 0]
old_energy = 0.0
for iteration in range(100):
    occupied = orbital_coeff @ p0
    coulomb = coulomb_potential(occupied)
    fock = h0 + 2*(p0*w*coulomb) @ p0.T - slater_matrix(0, occupied, p0)
    energies, vectors = eigh(fock, overlap0)
    orbital_coeff = vectors[:, 0]
    he_hf_limit = energies[0] + orbital_coeff @ h0 @ orbital_coeff
    if abs(he_hf_limit - old_energy) < 1e-12:
        break
    old_energy = he_hf_limit
assert iteration < 99
occupied = orbital_coeff @ p0
occupied_energy = energies[0]
coulomb = coulomb_potential(occupied)

partial_waves = []
for l in range(9):
    p, overlap, one_electron = radial_basis(l)
    exchange = slater_matrix(l, occupied, p)
    fock = (one_electron + 2*(p*w*coulomb) @ p.T
            - exchange/(2*l + 1))
    energies, vectors = eigh(fock, overlap)
    if l == 0:
        energies, vectors = energies[1:], vectors[:, 1:]
    coupling = vectors.T @ exchange @ vectors
    denominator = 2*occupied_energy - energies[:, None] - energies
    partial_waves.append(np.sum(coupling**2/denominator)/(2*l + 1))
partial_waves = np.array(partial_waves)
cusp_coefficient = 3/8*np.sum(w*r*occupied**4)
scaled_last_wave = -partial_waves[8]*8.5**4
# The correction to the leading power is taken from the last computed wave.
next_coefficient = (cusp_coefficient - scaled_last_wave)*8.5**2
tail = -cusp_coefficient*zeta(4, 9.5) + next_coefficient*zeta(6, 9.5)
he_mp2_limit = partial_waves.sum() + tail
assert abs(scaled_last_wave/cusp_coefficient - 1) < 0.04

# Gaussian calculation of the s and p waves checks the radial calculation.
large_basis = [[0, [0.10*2.1**k, 1.0]] for k in range(16)]
large_basis += [[1, [0.15*2.1**k, 1.0]] for k in range(12)]
large_mol = gto.M(atom="He 0 0 0", basis={"He": large_basis}, verbose=0)
large_hf = scf.RHF(large_mol)
large_hf.chkfile = None
large_hf.kernel()
large_mp2 = mp.MP2(large_hf).kernel()[0]
assert abs(large_hf.e_tot - he_hf_limit) < 2e-5
assert abs(large_mp2 - partial_waves[:2].sum()) < 5e-5


def hylleraas_energy(order, decay=1.9):
    """He ground state in exp(-decay*s) s^i t^j u^k, with j even."""
    powers = [(i, j, k) for i in range(order + 1)
              for j in range(0, order + 1, 2)
              for k in range(order + 1) if i + j + k <= order]

    def integral(a, b, c):
        total = a + b + c
        return factorial(total + 2)/(
            (b + 1)*(b + c + 2)*(2*decay)**(total + 3))

    def bracket(left, right, weight):
        return sum(x[0]*y[0]*z[0]*integral(
                   x[1]+y[1]+z[1], x[2]+y[2]+z[2], x[3]+y[3]+z[3])
                   for x in left for y in right for z in weight
                   if x[0]*y[0] != 0)

    states = []
    for i, j, k in powers:
        states.append(([(1, i, j, k)],
                       [(i, i-1, j, k), (-decay, i, j, k)],
                       [(j, i, j-1, k)], [(k, i, j, k-1)]))
    volume = [(1, 2, 0, 1), (-1, 0, 2, 1)]
    su_weight = [(1, 1, 0, 2), (-1, 1, 2, 0)]
    tu_weight = [(1, 2, 1, 0), (-1, 0, 1, 2)]
    potential = [(-8, 1, 0, 1), (1, 2, 0, 0), (-1, 0, 2, 0)]
    size = len(states)
    hamiltonian, overlap = np.zeros((size, size)), np.zeros((size, size))
    for a, (f, fs, ft, fu) in enumerate(states):
        for b, (g, gs, gt, gu) in enumerate(states[:a + 1]):
            overlap[a, b] = overlap[b, a] = bracket(f, g, volume)
            value = sum(bracket(x, y, volume)
                        for x, y in ((fs, gs), (ft, gt), (fu, gu)))
            value += bracket(fs, gu, su_weight) + bracket(fu, gs, su_weight)
            value += bracket(ft, gu, tu_weight) + bracket(fu, gt, tu_weight)
            value += bracket(f, g, potential)
            hamiltonian[a, b] = hamiltonian[b, a] = value
    scale = 1/np.sqrt(np.diag(overlap))
    hamiltonian *= scale[:, None]*scale
    overlap *= scale[:, None]*scale
    return eigh(hamiltonian, overlap, eigvals_only=True)[0]


he_total_limit = hylleraas_energy(5)
hylleraas_change = he_total_limit - hylleraas_energy(4)
assert abs(hylleraas_change) < 2e-5
he_cc_limit = he_total_limit - he_hf_limit


def correlation_series(symbol, frozen):
    mp2_energies, cc_energies = [], []
    for letter in "dtq5":
        mol = gto.M(atom=symbol + " 0 0 0", basis="cc-pv" + letter + "z",
                    verbose=0)
        mean_field = scf.RHF(mol)
        mean_field.chkfile = None
        mean_field.conv_tol = 1e-10
        mean_field.kernel()
        solver = cc.CCSD(mean_field, frozen=frozen)
        solver.conv_tol = 1e-8 if symbol == "He" else 1e-7
        solver.conv_tol_normt = 1e-5
        integrals = solver.ao2mo()
        mp2_energies.append(solver.init_amps(integrals)[0])
        solver.kernel(eris=integrals)
        assert mean_field.converged and solver.converged
        cc_energies.append(solver.e_corr)
        if symbol == "He" and letter == "t":
            full_ci = fci.FCI(mean_field).kernel()[0]
            assert abs(full_ci - solver.e_tot) < 1e-6
    return np.array(mp2_energies), np.array(cc_energies)


def pair_exponents(values, limit):
    errors = values - limit
    return np.array([log(errors[i]/errors[i+1])/log((x+1)/x)
                     for i, x in enumerate(CARDINALS[:-1])])


def extrapolate(low, high, x, exponent):
    return high + (high - low)/(((x + 1)/x)**exponent - 1)


def three_point_exponent(values, start):
    x = CARDINALS[start]
    ratio = ((values[start] - values[start+1]) /
             (values[start+1] - values[start+2]))
    return brentq(lambda b: (x**-b - (x+1)**-b) /
                  ((x+1)**-b - (x+2)**-b) - ratio, 0.1, 12)


he_mp2, he_cc = correlation_series("He", None)
ne_mp2, ne_cc = correlation_series("Ne", 1)
ne_mp2_limit = extrapolate(ne_mp2[2], ne_mp2[3], 4, 3)
ne_cc_limit = extrapolate(ne_cc[2], ne_cc[3], 4, 3)
data = {"He MP2": (he_mp2, he_mp2_limit, 2.2),
        "He CC": (he_cc, he_cc_limit, 2.4),
        "Ne MP2": (ne_mp2, ne_mp2_limit, 2.2),
        "Ne CC": (ne_cc, ne_cc_limit, 2.4)}
exponents = {name: pair_exponents(v, limit)
             for name, (v, limit, choice) in data.items()}
assert abs(extrapolate(he_mp2[2], he_mp2[3], 4, 3) - he_mp2_limit) < 3e-4
assert exponents["He MP2"][0] < exponents["He CC"][0] < 3
assert exponents["Ne MP2"][0] < exponents["Ne CC"][0] < 3

truncation = np.array([-(partial_waves[x:].sum() + tail)
                       for x in CARDINALS])
radial_deficit = he_mp2 - he_mp2_limit - truncation
assert np.all(radial_deficit > 0)
delta_error = (he_cc - he_cc_limit) - (he_mp2 - he_mp2_limit)
assert np.all(delta_error < 0)
delta_exponents = pair_exponents(-delta_error, 0.0)
assert delta_exponents[0] < exponents["He MP2"][0]

shift_exponent = 3*log(4/3)/log(3/2)
assert abs(exponents["Ne MP2"][0] - shift_exponent) < 0.35
sensitivity = {}
for name, values, choice in (("Ne MP2", ne_mp2, 2.2),
                             ("Ne CC", ne_cc, 2.4)):
    sensitivity[name] = []
    for assumed in (2.5, 4.0):
        limit = extrapolate(values[2], values[3], 4, assumed)
        local = pair_exponents(values, limit)[0]
        sensitivity[name].append(local)
        error_three = extrapolate(values[0], values[1], 2, 3) - limit
        error_choice = extrapolate(values[0], values[1], 2, choice) - limit
        assert local < 3 and abs(error_choice) < abs(error_three)


def row(values, digits=3):
    return " ".join(f"{value:.{digits}f}" for value in values)


print("Columns X=2,3,4,5; pairs DT,TQ,Q5; CC=CCSD; Ne frozen 1s")
print(f"He HF limit: {he_hf_limit:.6f} Eh")
print(f"He total-energy limit: {he_total_limit:.6f} Eh")
print(f"Hylleraas change, order 4 to 5: {1e6*hylleraas_change:.3f} microEh")
print(f"He MP2 waves l=0..4: {row(1000*partial_waves[:5], 4)} mEh")
print(f"He MP2 tail l>8: {1000*tail:.4f} mEh")
print(f"Cusp coefficient C: {cusp_coefficient:.5f} Eh")
print(f"-(l+1/2)^4 e_l at l=8: {scaled_last_wave:.5f} Eh")
for name, (values, limit, choice) in data.items():
    print(f"{name} correlation: {row(1000*values)} mEh")
    print(f"{name} limit/reference: {1000*limit:.3f} mEh")
    print(f"{name} errors: {row(1000*(values-limit))} mEh")
    print(f"{name} pair exponents: {row(exponents[name])}")
    triple = [three_point_exponent(values, start) for start in (0, 1)]
    print(f"{name} three-point exponents DTQ,TQ5: {row(triple)}")
    for exponent in (3.0, choice):
        error = extrapolate(values[0], values[1], 2, exponent) - limit
        print(f"{name} DT error, b={exponent:.1f}: {1000*error:.3f} mEh")
print(f"He MP2 truncation T_X: {row(1000*truncation)} mEh")
print(f"He MP2 remainder R_X: {row(1000*radial_deficit)} mEh")
print(f"T_X pair exponents: {row(pair_exponents(truncation, 0.0))}")
print(f"R_X pair exponents: {row(pair_exponents(radial_deficit, 0.0))}")
print(f"He error of CC-MP2: {row(1000*delta_error)} mEh")
print(f"Its magnitude's pair exponents: {row(delta_exponents)}")
print(f"Unit-shifted cubic law, DT exponent: {shift_exponent:.3f}")
for name, bounds in sensitivity.items():
    print(f"{name} DT exponent, Q5 b=2.5,4: {row(bounds)}")
hartree_kj_mol = (constants.physical_constants["Hartree energy"][0]
                  * constants.N_A/1000)
ne_error_three = extrapolate(ne_mp2[0], ne_mp2[1], 2, 3) - ne_mp2_limit
print(f"Ne MP2 DT error, b=3: {ne_error_three*hartree_kj_mol:.2f} kJ/mol")
print("ALL CHECKS PASSED")
```

Output:

```
Columns X=2,3,4,5; pairs DT,TQ,Q5; CC=CCSD; Ne frozen 1s
He HF limit: -2.861680 Eh
He total-energy limit: -2.903719 Eh
Hylleraas change, order 4 to 5: -9.625 microEh
He MP2 waves l=0..4: -13.4975 -18.9796 -3.1935 -0.9330 -0.3619 mEh
He MP2 tail l>8: -0.0739 mEh
Cusp coefficient C: 0.16579 Eh
-(l+1/2)^4 e_l at l=8: 0.15962 Eh
He MP2 correlation: -25.828 -33.138 -35.478 -36.407 mEh
He MP2 limit/reference: -37.375 mEh
He MP2 errors: 11.547 4.238 1.897 0.969 mEh
He MP2 pair exponents: 2.472 2.794 3.013
He MP2 three-point exponents DTQ,TQ5: 2.247 2.589
He MP2 DT error, b=3.0: 1.160 mEh
He MP2 DT error, b=2.2: -0.838 mEh
He CC correlation: -32.434 -39.079 -40.897 -41.527 mEh
He CC limit/reference: -42.039 mEh
He CC errors: 9.604 2.960 1.142 0.512 mEh
He CC pair exponents: 2.903 3.310 3.598
He CC three-point exponents DTQ,TQ5: 2.680 3.101
He CC DT error, b=3.0: 0.162 mEh
He CC DT error, b=2.4: -1.076 mEh
Ne MP2 correlation: -185.523 -264.323 -293.573 -306.166 mEh
Ne MP2 limit/reference: -319.379 mEh
Ne MP2 errors: 133.856 55.057 25.807 13.213 mEh
Ne MP2 pair exponents: 2.191 2.634 3.000
Ne MP2 three-point exponents DTQ,TQ5: 1.836 2.277
Ne MP2 DT error, b=3.0: 21.878 mEh
Ne MP2 DT error, b=2.2: 0.337 mEh
Ne CC correlation: -189.017 -266.347 -294.682 -305.489 mEh
Ne CC limit/reference: -316.827 mEh
Ne CC errors: 127.810 50.480 22.145 11.338 mEh
Ne CC pair exponents: 2.291 2.864 3.000
Ne CC three-point exponents DTQ,TQ5: 1.873 2.739
Ne CC DT error, b=3.0: 17.920 mEh
Ne CC DT error, b=2.4: 3.505 mEh
He MP2 truncation T_X: 4.898 1.705 0.772 0.410 mEh
He MP2 remainder R_X: 6.649 2.533 1.126 0.559 mEh
T_X pair exponents: 2.603 2.755 2.837
R_X pair exponents: 2.380 2.819 3.137
He error of CC-MP2: -1.942 -1.278 -0.755 -0.457 mEh
Its magnitude's pair exponents: 1.033 1.829 2.251
Unit-shifted cubic law, DT exponent: 2.129
Ne MP2 DT exponent, Q5 b=2.5,4: 2.099 2.316
Ne CC DT exponent, Q5 b=2.5,4: 2.202 2.411
Ne MP2 DT error, b=3: 57.44 kJ/mol
ALL CHECKS PASSED
```
